# Electron Counting for Pseudo-Hydrogen Caps on GaAs Slabs

## Problem

A surface or an oxide interface of GaAs can be modelled by a slab a few nanometres thick. The slab has a second face, which should behave like a continuation of the crystal. Each broken bond there is closed by a pseudo-hydrogen: a nucleus of charge $Ze$, not necessarily an integer, which brings $Z$ electrons and is therefore neutral.

In zincblende GaAs each atom has four neighbours of the other species. Ga has 3 valence electrons and As has 5. The filled Ga 3d shell is counted with the core. The faces are unreconstructed, and each dangling bond receives one cap.

(a) Which $Z$ saturates a Ga dangling bond, and which an As dangling bond?

(b) Confirm both values from the neutrality of a whole slab, without assigning electrons to individual bonds.

(c) What happens on (001) faces if ordinary hydrogen, $Z=1$, is used instead?

(d) A (111) slab has one Ga face and one As face. Does its electron count fix both charges? If not, what does?

## Hints

1. Four equivalent bonds share an atom's valence electrons equally. Check first that this sharing fills a bulk bond.
2. For (b), choose slabs whose two faces have the same termination, so that one unknown remains. Each bond contributes one filled band, which holds two electrons.
3. For (c), compare the number of electrons with the number of places in the filled bands.
4. For (d), a neutral slab can still carry opposite charges on its two faces. Find the field in the interior with Gauss's law, averaged over one repeat length of the crystal.

## Solution

### (a) One bond

An atom with $v$ valence electrons contributes $v/4$ to each of its four equivalent bonds. In the bulk,

$$\frac{3}{4}+\frac{5}{4}=2 ,$$

so each Ga–As bond holds one electron pair. This sharing is bookkeeping. It says nothing about where the charge density sits along the bond.

At the surface the missing neighbour's share must come from the cap, which supplies $Z$ electrons:

$$\frac{v}{4}+Z=2\quad\Longrightarrow\quad Z=2-\frac{v}{4}=\frac{8-v}{4}.$$

Hence

$$Z_{\rm Ga}=\frac{8-3}{4}=1.25,\qquad Z_{\rm As}=\frac{8-5}{4}=0.75 .$$

A Ga dangling bond holds less than one electron and needs the cap with the larger charge.

Filling the bond saturates it if the bonding level of host and cap lies below the gap and the antibonding level above it. A cap placed too far away, or coupled too weakly, could leave a level in the gap even with the right $Z$.

### (b) A whole slab

Take a (001) slab with one atom per layer in the surface cell. Let it have $n+1$ Ga layers and $n$ As layers, so that both faces are Ga. Every As atom keeps its four Ga neighbours, which gives $4n$ Ga–As bonds. Each outer Ga atom has lost two neighbours, which gives $2+2=4$ caps. The number of bonds, and so of filled bands, is

$$N=4n+4 .$$

The neutral slab has $3(n+1)+5n+4Z$ electrons. They must fill $N$ bands with two electrons each:

$$8n+3+4Z=2(4n+4)=8n+8\quad\Longrightarrow\quad Z=\frac54 .$$

For As faces the species change places. There are again $4n+4$ bonds, and

$$5(n+1)+3n+4Z=8n+5+4Z=8n+8\quad\Longrightarrow\quad Z=\frac34 .$$

The thickness $n$ cancels, as it must for a property of the surface. Treating Ga 3d as valence would add ten electrons and five filled bands per Ga atom, which also cancel.

The step that deserves a check is "one filled band per bond". A tight-binding model with one s and three p orbitals per atom, one s orbital per cap and round parameters was diagonalized, and the states below the middle of the bulk gap were counted. For 13 layers ($n=6$) the count is 28 at every sampled wave vector, for either termination. Neutrality then gives

$$Z_{\rm Ga}=\frac{2\times28-51}{4}=1.25,\qquad Z_{\rm As}=\frac{2\times28-53}{4}=0.75 ,$$

where $51=7\times3+6\times5$ and $53=7\times5+6\times3$ are the host electrons. Nine layers give the same charges. The 13-layer gaps are 2.44 eV (Ga faces) and 2.50 eV (As faces), against 2.19 eV in the model's bulk, so the caps leave no state deep in the gap.

A separate Hartree–Fock calculation treats the smallest case with true fractional nuclei: one host atom surrounded by four caps. The neutral clusters have $3+4\times1.25=8$ and $5+4\times0.75=8$ electrons. Both are closed-shell, with a filled threefold top level near $-14.7$ eV for Ga and $-11.3$ eV for As. The orbital gaps, about 18 and 16 eV, belong to small clusters in a small basis without correlation and are not estimates of a slab gap. The closed shell is a property of eight electrons in four bonds: with $Z=1$ caps the eight-electron clusters are also closed-shell, but they are charged ions. The fractional charges are what make the closed shell neutral.

### (c) Ordinary hydrogen on (001)

With $Z=1$ the filled bands still have $8n+8$ places per surface cell, but the electron numbers change:

$$\text{Ga faces: } 8n+3+4=8n+7,\qquad \text{As faces: } 8n+5+4=8n+9 .$$

The Ga-terminated slab lacks one electron per cell, and the As-terminated slab has one too many. Both are metallic in this band picture. In the 13-layer model with rigid bands the Fermi level lies about 0.5 eV below the valence-band top for Ga faces, and about 0.2 eV above the conduction-band bottom for As faces. These offsets leave out the attraction between the carriers and the charge left on the caps. For Ga faces, adding it as a planar potential with $\varepsilon_r=11$ bends the bands by about 2 eV, draws the holes towards the faces and reduces the offset to about 0.3 eV. The offsets are model values; the carrier count is fixed by the electron numbers above.

By symmetry each face accounts for half a carrier per cell. The (001) cell has area $a^2/2$, so with $a=0.565$ nm the density per face is

$$\frac{1/2}{a^2/2}=\frac1{a^2}=3.13\times10^{14}\ \text{cm}^{-2}.$$

This is a very heavy unintended doping, and it would spoil any band alignment or defect level read from the slab.

### (d) The polar (111) slab

Let the slab have $m$ bilayers, with one Ga and one As atom in each, and one cap on each face. The As atoms have $4m$ bonds, including the one to the As-side cap. The Ga-side cap adds one more. Neutral filling requires

$$8m+Z_{\rm Ga}+Z_{\rm As}=2(4m+1)\quad\Longrightarrow\quad Z_{\rm Ga}+Z_{\rm As}=2 .$$

The count fixes the sum alone. Ordinary hydrogen on both faces, $1+1=2$, passes it.

The second condition is that neither face carries a net charge. To find that charge, assign the four electron pairs around each As atom to that atom. In the bulk the pairs lie at equal distances along four tetrahedral directions. These directions sum to zero, so the centroid of the eight electrons is the As nucleus. Moving the electrons to their centroid changes neither the charge nor the dipole of the group, and the average interior field depends on nothing else. The interior is thereby replaced by planes of charge

$$\text{Ga: }+3,\qquad \text{As: }5-8=-3$$

per surface cell, in units of $e$.

Now go inward from the Ga face, with no field outside. By Gauss's law the inward field at any depth is proportional to the charge already passed. Beyond the outermost Ga plane this charge is $+3$. The next As plane lies a quarter of the repeat length further in and brings the sum back to zero for the remaining three quarters. The average over one repeat is

$$\frac14(+3)+\frac34(0)=+\frac34 .$$

The cap nucleus adds $Z_{\rm Ga}$. The Ga–cap pair belongs to no As atom and adds $-2$. The face charge is therefore

$$q_{\rm Ga}=\frac34+Z_{\rm Ga}-2=Z_{\rm Ga}-\frac54 .$$

At the As face the outermost plane has charge $-3$, and the Ga plane again follows after a quarter of the repeat, so the average is $-3/4$. The As–cap pair is already included in the eight electrons of As, so the cap adds just its nucleus:

$$q_{\rm As}=-\frac34+Z_{\rm As}.$$

This pair need not sit where a bulk pair would. Shifting it within the surface region leaves the total charge of the face unchanged.

Both face charges vanish for $Z_{\rm Ga}=5/4$ and $Z_{\rm As}=3/4$, which also satisfy the sum rule. The polar slab thus gives the same charges as (a), through electrostatics.

The tight-binding model tests this without the centroid argument, because its charges come from the computed orbital populations. For 16 bilayers the face charges are $0.0000\,e$ with pseudo-hydrogen, and $-0.2500\,e$ (Ga) and $+0.2500\,e$ (As) with ordinary hydrogen. An interior Ga atom carries $+0.422\,e$ in both cases, far from the $+3\,e$ used above. The assignment of charge to atoms is a matter of convention; the face charge agrees in both descriptions.

### Beside a real calculation

The lattice constant is close to that of GaAs. The model gap of 2.19 eV is well above the real one, roughly 1.4 eV at room temperature, but the count needs an open gap and not its value. On an ideal (001) face with cap bonds of 0.16 nm, facing caps of neighbouring atoms are 0.138 nm apart, closer than a cap is to its host. A direct coupling of $-2.0$ eV between them lowers the 13-layer gap from 2.44 to 2.39 eV (Ga) and from 2.50 to 2.47 eV (As), and leaves the count unchanged. The strength of this coupling is an assumed value. Forces and relaxation were not computed.

The assumption that real surfaces break is the ideal bonding pattern. Suppose two As atoms on (001) form a dimer. Their four dangling bonds held $4\times5/4=5$ electrons. The dimer bond and the two remaining cap bonds need 6, so each cap must now supply $1/2$ instead of $3/4$. The values in (a) therefore belong to a face held in its bulk-like geometry, which is the role given to the capped side here.

## Variations

### 1. How thick may a (111) slab with ordinary hydrogen be?

The surface cell has area $A=\sqrt3\,a^2/4=0.1382$ nm². The faces carry $\mp e/4$ per cell. With zero field outside and a rough electronic permittivity $\varepsilon_r=11$, the interior field is

$$F=\frac{e/4}{A\,\varepsilon_0\varepsilon_r}\approx3.0\ \text{V/nm}.$$

It points from the positive As face to the negative Ga face, so electron energies rise towards Ga. The valence-band top moves to the Ga side and the conduction-band bottom to the As side, and the gap shrinks.

With this field as a linear ramp, the model's zone-centre gap first closes at 5 bilayers, a cap-to-cap thickness of 1.71 nm. The full potential drop there is $3.0\times1.71\approx5.1$ V. The gap of this slab already closes at a drop of about 4.1 V, while 4 bilayers keep about 0.3 eV at the full field. The gap without field is 2.32 eV. The drop at closure must exceed the gap for a simple reason. To first order, a small increase of $F$ lowers the gap by $e\,\delta F$ times the distance between the mean positions of the two band-edge states. Both states have finite width inside the slab, so this distance is smaller than the full thickness. Summed from zero field to closure, these reductions equal the initial gap, which is therefore smaller than $e$ times the full drop.

Beyond closure, electrons flow from the Ga side to the As side and both faces become metallic. Thinner slabs keep a gap but also keep the field. The thickness is a model value. Lowering the model's bulk gap to 1.42 eV moves the closure to 4 bilayers, and so does $\varepsilon_r=9$ at the original gap. A bulk linear permittivity is doubtful here: the slab has few layers, the tight-binding model's own permittivity is only about 7, and 3 V/nm is many tens of times the breakdown field of bulk GaAs, so such a field can exist only across a few layers.

### 2. Other zincblende compounds

Let the cation have $v$ valence electrons and the anion $8-v$. The bond rule gives

$$Z_{\rm cation}=\frac{8-v}{4},\qquad Z_{\rm anion}=\frac{8-(8-v)}{4}=\frac v4 ,$$

and the sum is again 2. For ZnSe, with $v=2$ and the Zn 3d shell in the core, the caps are 1.5 on Zn and 0.5 on Se. For silicon, $v=4$ gives $Z=1$ on every atom, so ordinary hydrogen is the right cap.

The face charge follows as in (d). The cation planes now carry $+v$, and the average is $v/4$, so

$$q_{\rm cation}=\frac v4+Z-2 .$$

With ordinary hydrogen this is $v/4-1$: zero for Si, $-1/4$ for GaAs and $-1/2$ for ZnSe. At equal cell area and permittivity, the wrong cap would produce twice the field in ZnSe that it does in GaAs. The cell areas are nearly equal, but the electronic permittivity of ZnSe is only about 6, so the real ratio is between three and four.

The numerical output below lists the slab counts, gaps and face charges.

## Values computed for the example and the checks

```
lattice constant (rough input): 0.565 nm
cap bond length (input): 0.16 nm
tight-binding bulk gap: 2.19 eV
(001) Ga-terminated, 9 layers: host electrons 35, caps 4, filled bands 20, needed Z 1.25, gap 2.64 eV
(001) Ga-terminated, 13 layers: host electrons 51, caps 4, filled bands 28, needed Z 1.25, gap 2.44 eV
  gap with cap-cap coupling -2.0 eV: 2.39 eV
  ordinary H: excess electrons per cell -1, Fermi level -0.51 eV from valence-band top
  ordinary H: carriers per face 3.13e+14 cm^-2
(001) As-terminated, 9 layers: host electrons 37, caps 4, filled bands 20, needed Z 0.75, gap 2.73 eV
(001) As-terminated, 13 layers: host electrons 53, caps 4, filled bands 28, needed Z 0.75, gap 2.50 eV
  gap with cap-cap coupling -2.0 eV: 2.47 eV
  ordinary H: excess electrons per cell +1, Fermi level +0.22 eV from conduction-band bottom
  ordinary H: carriers per face 3.13e+14 cm^-2
distance of facing caps on ideal (001): 0.138 nm
(111), 16 bilayers, pseudo-H: electrons 130, filled bands 65
  face charge per surface cell: Ga +0.0000 e, As -0.0000 e
  net charge of interior Ga atom: +0.422 e
(111), 16 bilayers, ordinary H: electrons 130, filled bands 65
  face charge per surface cell: Ga -0.2500 e, As +0.2500 e
  net charge of interior Ga atom: +0.422 e
(111) surface-cell area: 0.1382 nm^2
relative permittivity (rough input): 11
field with ordinary H before charge transfer: 2.98 V/nm
gap closes first at: 5 bilayers
  cap-to-cap thickness there: 1.71 nm
  full potential drop there: 5.08 V
  zone-centre gap there without field: 2.32 eV
RHF Ga + 4 caps Z=1.25: electrons 8, net charge 0.00 e, top filled level -14.68 eV, orbital gap 18.31 eV
RHF As + 4 caps Z=0.75: electrons 8, net charge 0.00 e, top filled level -11.31 eV, orbital gap 16.44 eV
```

The molecular numbers use small basis sets, LANL2DZ with its effective core potential on Ga and As and 6-31G on the caps, and are not converged values.
